# Pitch-dependent image shift of a three-beam grating under coma: a numerical check

```python
"""Image shift of a coherently imaged three-beam grating under balanced coma.

Result under test: shift = -(A/NA) * (3 rho^2 - 2) * cos(alpha),
which vanishes at rho = sqrt(2/3).
A      coefficient of the coma path A*(3 r^3 - 2 r)*cos(theta), in nm
NA     numerical aperture on the wafer side
rho    wavelength/(pitch*NA), pupil radius of the first orders
alpha  angle between the grating vector and the coma axis
sigma  radius of a disc source in units of the pupil radius
The images are sums of plane waves with phase +2 pi path/wavelength.
Line centres are midpoints between threshold crossings of the intensity.
"""
import numpy as np
from scipy.optimize import brentq, minimize_scalar

WAVELENGTH = 193.0      # nm, in vacuum
NA = 1.35
COMA = 1.0              # nm
INDEX = 1.44            # immersion water, rough value
DUTY = 0.4              # clear fraction of the mask period
DEVICE_PITCH = 165.0    # nm
MARK_PITCH = 250.0      # nm
SIGMA = 0.1
WIDE_SIGMA = 0.3
HIGHER_COMA = 0.3       # nm
DEFOCUS = 30.0          # nm
SOURCE_OFFSET = 0.005   # illumination axis error in pupil units
ON_AXIS = [(0.0, 0.0, 1.0)]


def mask_orders(duty, highest=5):
    """Fourier integrals of a binary mask, by Gauss quadrature."""
    nodes, weights = np.polynomial.legendre.leggauss(40)
    position = 0.5 * duty * nodes
    return {n: np.sum(0.5 * duty * weights
                      * np.exp(-2j * np.pi * n * position))
            for n in range(-highest, highest + 1)}


MASK = mask_orders(DUTY)


def disc(radius, rings=8, spokes=16):
    """Quadrature points and normalised weights on a uniform disc."""
    nodes, weights = np.polynomial.legendre.leggauss(rings)
    points = []
    for node, weight in zip(nodes, weights):
        r = radius * np.sqrt(0.5 * (node + 1.0))
        for j in range(spokes):
            angle = 2 * np.pi * (j + 0.5) / spokes
            points.append((r * np.cos(angle), r * np.sin(angle),
                           0.5 * weight / spokes))
    return points


def coma_path(strength):
    return lambda px, py: strength * (3 * (px**2 + py**2) - 2) * px


def unbalanced_path(px, py):
    return 3 * COMA * (px**2 + py**2) * px


def higher_coma_path(px, py):
    r2 = px**2 + py**2
    return HIGHER_COMA * (10 * r2**2 - 12 * r2 + 3) * px


def defocus_path(px, py):
    return DEFOCUS * np.sqrt(INDEX**2 - NA**2 * (px**2 + py**2))


def image(x, pitch, path, orders=MASK, source=ON_AXIS, azimuth=0.0):
    """Intensity summed over source points, with a hard pupil edge."""
    rho = WAVELENGTH / (NA * pitch)
    intensity = 0.0
    for sx, sy, weight in source:
        field = 0.0
        for n, amplitude in orders.items():
            px = sx + n * rho * np.cos(azimuth)
            py = sy + n * rho * np.sin(azimuth)
            if np.hypot(px, py) <= 1 + 1e-12:
                phase = 2 * np.pi * (n * x / pitch
                                     + path(px, py) / WAVELENGTH)
                field = field + amplitude * np.exp(1j * phase)
        intensity = intensity + weight * np.abs(field)**2
    return intensity


def measured_shift(pitch, path, level=0.5, **options):
    """Midpoint of the two edges of the bright line nearest x = 0."""
    threshold = level * image(0.0, pitch, path, **options)

    def excess(x):
        return image(x, pitch, path, **options) - threshold

    right = brentq(excess, 0.0, pitch / 2, xtol=1e-12)
    left = brentq(excess, -pitch / 2, 0.0, xtol=1e-12)
    return 0.5 * (left + right)


def radius_of(pitch):
    return WAVELENGTH / (NA * pitch)


def formula_shift(pitch, strength=COMA, sigma=0.0):
    return -strength / NA * (3 * radius_of(pitch)**2 - 2 + 3 * sigma**2)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


coma = coma_path(COMA)

# Balancing tilt from direct minimisation of the wavefront variance.
px, py, pw = np.array(disc(1.0)).T


def variance(tilt):
    path = (px**2 + py**2) * px + tilt * px
    return np.sum(pw * path**2) - np.sum(pw * path)**2


best_tilt = minimize_scalar(variance, bracket=(-1.0, 0.0)).x
assert abs(best_tilt + 2 / 3) < 1e-6
rms_path = np.sqrt(np.sum(pw * coma(px, py)**2))
assert abs(rms_path - COMA / np.sqrt(8)) < 1e-12

# Shift from threshold crossings against the closed formula.
pitches = [150.0, DEVICE_PITCH, 200.0, MARK_PITCH, 280.0]
shifts = [measured_shift(p, coma) for p in pitches]
for p, shift in zip(pitches, shifts):
    assert abs(shift - formula_shift(p)) < 1e-8

# Null pitch found from images alone, and the slope there.
null_pitch = brentq(lambda p: measured_shift(p, coma), 150.0, 220.0,
                    xtol=1e-9)
null_radius = radius_of(null_pitch)
assert abs(null_radius - np.sqrt(2 / 3)) < 1e-7
slope = (measured_shift(null_pitch + 0.1, coma)
         - measured_shift(null_pitch - 0.1, coma)) / 0.2
assert abs(slope - 4 * COMA / (NA * null_pitch)) < 1e-6

# Rigid displacement for strong coma, defocus and unequal orders.
strong = 40.0
strong_coma = coma_path(strong)
x_grid = np.linspace(-MARK_PITCH / 2, MARK_PITCH / 2, 301)
strong_shift = formula_shift(MARK_PITCH, strong)
uneven = {-1: 0.15 + 0.08j, 0: 0.4, 1: 0.32}
rigid_error = 0.0
for orders in (MASK, uneven):
    distorted = image(x_grid, MARK_PITCH,
                      lambda a, b: strong_coma(a, b) + defocus_path(a, b),
                      orders=orders)
    moved = image(x_grid - strong_shift, MARK_PITCH, defocus_path,
                  orders=orders)
    rigid_error = max(rigid_error, np.max(np.abs(distorted - moved)))
assert rigid_error < 1e-11
assert abs(measured_shift(MARK_PITCH, defocus_path)) < 1e-8

# TM light: lateral and axial field components of the three beams.
sine = NA * radius_of(MARK_PITCH) / INDEX
lateral = {n: MASK[n] * (np.sqrt(1 - sine**2) if n else 1.0)
           for n in (-1, 0, 1)}
axial = {n: -n * sine * MASK[n] for n in (-1, 0, 1)}


def tm_image(x, path):
    return (image(x, MARK_PITCH, path, orders=lateral)
            + image(x, MARK_PITCH, path, orders=axial))


tm_error = np.max(np.abs(
    tm_image(x_grid, strong_coma)
    - tm_image(x_grid - strong_shift, lambda a, b: 0.0)))
assert tm_error < 1e-11

# Rotation of the grating relative to the coma axis.
for angle in (np.pi / 3, np.pi / 2):
    rotated = measured_shift(MARK_PITCH, coma, azimuth=angle)
    assert abs(rotated - np.cos(angle) * formula_shift(MARK_PITCH)) < 1e-8

# Without the balancing tilt the three-beam shift keeps one sign.
unbalanced = [measured_shift(p, unbalanced_path) for p in pitches]
for p, shift in zip(pitches, unbalanced):
    assert abs(shift + 3 * COMA * radius_of(p)**2 / NA) < 1e-8
unbalanced_at_null = measured_shift(null_pitch, unbalanced_path)
assert abs(unbalanced_at_null + 2 * COMA / NA) < 1e-7

# Threshold dependence: absent for three beams, present for five.
five_beam_pitch = WAVELENGTH / (0.4 * NA)
three_low, three_high = [measured_shift(MARK_PITCH, coma, level=q)
                         for q in (0.2, 0.7)]
five_low, five_high = [measured_shift(five_beam_pitch, coma, level=q)
                       for q in (0.2, 0.7)]
assert abs(three_low - three_high) < 1e-8
assert abs(five_low - five_high) > 0.05

# Small disc source in scalar images: nearly equal offset of the device
# and mark shifts, and a moved null.
small_disc = disc(SIGMA, rings=4, spokes=12)
disc_device, disc_mark = [measured_shift(p, coma, source=small_disc)
                          for p in (DEVICE_PITCH, MARK_PITCH)]
assert abs(disc_device - formula_shift(DEVICE_PITCH, sigma=SIGMA)) < 2e-4
assert abs(disc_mark - formula_shift(MARK_PITCH, sigma=SIGMA)) < 2e-4
disc_null = brentq(lambda p: measured_shift(p, coma, source=small_disc),
                   165.0, 200.0, xtol=1e-7)
assert abs(radius_of(disc_null)**2 - (2 / 3 - SIGMA**2)) < 3e-4

# Further neglected effects, evaluated from scalar images at half the
# central intensity. With the wide source the pupil edge cuts some orders,
# and this quadrature then gives the shifts only to about 0.01 nm.
wide_disc = disc(WIDE_SIGMA, rings=12, spokes=32)
wide_device, wide_mark = [measured_shift(p, coma, source=wide_disc)
                          for p in (DEVICE_PITCH, MARK_PITCH)]
high_device, high_mark = [measured_shift(p, higher_coma_path)
                          for p in (DEVICE_PITCH, MARK_PITCH)]
tilted = [(SOURCE_OFFSET, 0.0, 1.0)]
tilt_device, tilt_mark = [measured_shift(p, defocus_path, source=tilted)
                          for p in (DEVICE_PITCH, MARK_PITCH)]

show("Wavelength", WAVELENGTH, "nm", 1)
show("Numerical aperture", NA, "", 2)
show("Coma coefficient A", COMA, "nm", 2)
show("Clear fraction of mask period", DUTY, "", 2)
show("Balancing tilt per unit cubic coma", best_tilt, "", 6)
show("Rms coma path", rms_path, "nm")
show("Rms coma path in thousandths of a wave",
     1000 * rms_path / WAVELENGTH, "", 2)
show("Shortest three-beam pitch", WAVELENGTH / NA, "nm", 2)
show("Upper pitch limit, general mask", 2 * WAVELENGTH / NA, "nm", 2)
for p, shift, raw in zip(pitches, shifts, unbalanced):
    print(f"Pitch {p:.0f} nm: radius {radius_of(p):.4f}, shift "
          f"{shift:+.4f} nm, without balancing tilt {raw:+.4f} nm")
show("Null radius found from images", null_radius, "", 6)
show("Square root of two thirds", np.sqrt(2 / 3), "", 6)
show("Null pitch", null_pitch, "nm", 2)
show("Slope of shift at null", slope, "nm per nm of pitch", 5)
show("Unbalanced coma shift at null pitch", unbalanced_at_null, "nm")
show("Device minus mark shift", shifts[1] - shifts[3], "nm")
show("Strong coma coefficient in rigidity test", strong, "nm", 1)
show("Strong coma shift at mark pitch", strong_shift, "nm")
print(f"Largest rigidity error, relative to clear field: {rigid_error:.1e}")
print(f"Largest TM rigidity error, same scale: {tm_error:.1e}")
show("Five-beam test pitch", five_beam_pitch, "nm", 2)
show("Five-beam shift at threshold 0.2 of centre", five_low, "nm")
show("Five-beam shift at threshold 0.7 of centre", five_high, "nm")
show("Small source radius sigma", SIGMA, "", 2)
show("Small source, device shift", disc_device, "nm")
show("Small source, mark shift", disc_mark, "nm")
show("Small source, device minus mark", disc_device - disc_mark, "nm")
show("Small source, null pitch", disc_null, "nm", 2)
show("Wide source radius sigma", WIDE_SIGMA, "", 2)
show("Wide source, device shift", wide_device, "nm")
show("Wide source, mark shift", wide_mark, "nm")
show("Wide source, device minus mark", wide_device - wide_mark, "nm")
show("Higher-order coma coefficient", HIGHER_COMA, "nm", 2)
show("Higher-order coma, device shift", high_device, "nm")
show("Higher-order coma, mark shift", high_mark, "nm")
show("Higher-order coma, device minus mark", high_device - high_mark, "nm")
show("Water index", INDEX, "", 2)
show("Defocus", DEFOCUS, "nm", 1)
show("Illumination axis offset in pupil units", SOURCE_OFFSET, "", 4)
show("Defocus with axis offset, device shift", tilt_device, "nm")
show("Defocus with axis offset, mark shift", tilt_mark, "nm")
show("Defocus with axis offset, device minus mark",
     tilt_device - tilt_mark, "nm")
print("no test failed")
```

Printed output:

```
Wavelength: 193.0 nm
Numerical aperture: 1.35
Coma coefficient A: 1.00 nm
Clear fraction of mask period: 0.40
Balancing tilt per unit cubic coma: -0.666667
Rms coma path: 0.3536 nm
Rms coma path in thousandths of a wave: 1.83
Shortest three-beam pitch: 142.96 nm
Upper pitch limit, general mask: 285.93 nm
Pitch 150 nm: radius 0.9531, shift -0.5371 nm, without balancing tilt -2.0186 nm
Pitch 165 nm: radius 0.8664, shift -0.1868 nm, without balancing tilt -1.6683 nm
Pitch 200 nm: radius 0.7148, shift +0.3460 nm, without balancing tilt -1.1355 nm
Pitch 250 nm: radius 0.5719, shift +0.7548 nm, without balancing tilt -0.7267 nm
Pitch 280 nm: radius 0.5106, shift +0.9022 nm, without balancing tilt -0.5793 nm
Null radius found from images: 0.816497
Square root of two thirds: 0.816497
Null pitch: 175.09 nm
Slope of shift at null: 0.01692 nm per nm of pitch
Unbalanced coma shift at null pitch: -1.4815 nm
Device minus mark shift: -0.9416 nm
Strong coma coefficient in rigidity test: 40.0 nm
Strong coma shift at mark pitch: 30.1913 nm
Largest rigidity error, relative to clear field: 5.6e-16
Largest TM rigidity error, same scale: 3.3e-16
Five-beam test pitch: 357.41 nm
Five-beam shift at threshold 0.2 of centre: 0.7614 nm
Five-beam shift at threshold 0.7 of centre: 0.5795 nm
Small source radius sigma: 0.10
Small source, device shift: -0.2090 nm
Small source, mark shift: 0.7326 nm
Small source, device minus mark: -0.9416 nm
Small source, null pitch: 176.42 nm
Wide source radius sigma: 0.30
Wide source, device shift: -0.0560 nm
Wide source, mark shift: 0.4472 nm
Wide source, device minus mark: -0.5032 nm
Higher-order coma coefficient: 0.30 nm
Higher-order coma, device shift: 0.0829 nm
Higher-order coma, mark shift: -0.0323 nm
Higher-order coma, device minus mark: 0.1151 nm
Water index: 1.44
Defocus: 30.0 nm
Illumination axis offset in pupil units: 0.0050
Defocus with axis offset, device shift: 0.2411 nm
Defocus with axis offset, mark shift: 0.1666 nm
Defocus with axis offset, device minus mark: 0.0745 nm
no test failed
```
